# Confined and Interface Parts of the Polar-Phonon Kernel in a Slab

## First half: splitting the kernel

An electron in a semiconductor layer scatters from longitudinal optical (LO) phonons through their electric potential. Take the layer normal along $z$, and let $\mathbf q$, with magnitude $q>0$, be the phonon wave vector in the plane of the layer. The squared coupling to a bulk phonon with normal component $q_z$ is proportional to $1/(q^2+q_z^2)$; the prefactor is derived in part (h). The slab occupies $|z|\le a$ and has width $L=2a$. At first it is a region marked out by two imaginary planes in a uniform medium. A second material enters in part (g).

**(a) An electron goes from the state $\psi_i(z)$ to $\psi_f(z)$, both real. Sum the squared matrix elements over $q_z$ and find the kernel that couples two positions $z$ and $z'$. Which differential equation does it obey?**

*Solution.* Put $\rho(z)=\psi_f(z)\psi_i(z)$. The matrix element of $e^{iq_zz}$ is $\int\rho(z)e^{iq_zz}dz$, so the sum over $q_z$ contains

$$F=\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}\,\frac{\left|\int\rho(z)e^{iq_zz}dz\right|^2}{q^2+q_z^2}=\iint\rho(z)\,G(z,z')\,\rho(z')\,dz\,dz',$$

$$G(z,z')=\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}\,\frac{e^{iq_z(z-z')}}{q^2+q_z^2}.$$

To evaluate $G$, start from the transform of a decaying exponential:

$$\int_{-\infty}^{\infty}e^{-q|u|}e^{-iq_zu}du=\frac1{q+iq_z}+\frac1{q-iq_z}=\frac{2q}{q^2+q_z^2}.$$

Inverting this transform and dividing by $2q$ gives

$$G(z,z')=\frac{e^{-q|z-z'|}}{2q}.$$

Away from $z=z'$ this function satisfies $G''=q^2G$, where a prime on a function means $d/dz$. Its slope is $+\tfrac12$ just below $z'$ and $-\tfrac12$ just above, a jump of $-1$. Therefore

$$-G''+q^2G=\delta(z-z'),\qquad G\to0\ \text{ for }|z|\to\infty .$$

This is the equation for the potential of a charge sheet at $z'$ whose density varies in the plane with wave vector $\mathbf q$.

**(b) Let $z'$ lie inside the slab. Find the function $G_D(z,z')$ that obeys the same equation for $|z|<a$ but vanishes at $z=\pm a$.**

*Solution.* Below the source, the solution that vanishes at $-a$ is proportional to $\sinh q(z+a)$. Above it, the solution that vanishes at $a$ is proportional to $\sinh q(a-z)$. Continuity at $z'$ is secured by writing, with $z_<$ and $z_>$ the smaller and larger of $z,z'$,

$$G_D=C\,\sinh q(z_<+a)\,\sinh q(a-z_>).$$

The slope above the source minus that below it must be $-1$:

$$-Cq\left[\sinh q(z'+a)\cosh q(a-z')+\cosh q(z'+a)\sinh q(a-z')\right]=-Cq\sinh 2qa=-1.$$

The addition theorem for $\sinh$ was used for the bracket. Hence

$$G_D(z,z')=\frac{\sinh q(z_<+a)\,\sinh q(a-z_>)}{q\,\sinh 2qa}.$$

**(c) Expand $G_D$ in the functions $s_n(z)=\sin[k_n(z+a)]$, $k_n=n\pi/L$, $n=1,2,\dots$ Show that the series converges uniformly, and bound the part left out after $N$ terms.**

*Solution.* Each $s_n$ vanishes on both planes and obeys $s_n''=-k_n^2s_n$. Let $I_n=\int_{-a}^{a}G_Ds_n\,dz$. On either side of $z'$ we may replace $q^2G_D$ by $G_D''$. Two integrations by parts on each side give

$$q^2I_n=\Big[G_D's_n-G_Ds_n'\Big]_{-a}^{z'^-}+\Big[G_D's_n-G_Ds_n'\Big]_{z'^+}^{a}+\int_{-a}^{a}G_Ds_n''\,dz .$$

At $\pm a$ both $G_D$ and $s_n$ vanish. At $z'$ the products $G_Ds_n'$ cancel, because they are continuous. The slope terms leave $s_n(z')$ times the slope below minus the slope above, which is $+1$. Thus $q^2I_n=s_n(z')-k_n^2I_n$, or

$$I_n=\frac{s_n(z')}{q^2+k_n^2}.$$

The sines are orthogonal, with $\int s_n^2dz=L/2$, so the candidate series is

$$G_D(z,z')=\frac2L\sum_{n=1}^{\infty}\frac{s_n(z)s_n(z')}{q^2+k_n^2}.$$

Its remainder after $N$ terms is bounded, for all $z,z'$, by

$$\frac2L\sum_{n>N}\frac1{k_n^2}=\frac{2L}{\pi^2}\sum_{n>N}\frac1{n^2}<\frac{2L}{\pi^2}\int_N^\infty\frac{dn}{n^2}=\frac{2L}{\pi^2N}.$$

The series therefore converges uniformly to a continuous function. That function and $G_D$ have the same sine coefficients. Since the sines are complete on the interval, and both functions are continuous, they are equal at every point of the slab.

**(d) For both points in the closed slab, prove that**

$$\frac{e^{-q|z-z'|}}{2q}=\frac2L\sum_{n=1}^{\infty}\frac{s_n(z)s_n(z')}{q^2+k_n^2}+\frac{\varphi_S(z)\varphi_S(z')}{2q(1+t_S)}+\frac{\varphi_A(z)\varphi_A(z')}{2q(1+t_A)},$$

$$\varphi_S=\frac{\cosh qz}{\cosh qa},\quad t_S=\tanh qa,\qquad \varphi_A=\frac{\sinh qz}{\sinh qa},\quad t_A=\coth qa .$$

*Solution.* Let $H=G-G_D$. Both functions have the same slope jump at $z'$, so $H$ has none, and $H''=q^2H$ throughout the slab. Hence $H=\alpha\cosh qz+\beta\sinh qz$. Because $G_D$ vanishes on the planes, $H$ takes there the values of $G$:

$$H(\pm a)=\frac{e^{-q(a\mp z')}}{2q}=\frac{e^{-qa}e^{\pm qz'}}{2q}.$$

Adding the two end values gives $2\alpha\cosh qa=e^{-qa}\cosh(qz')/q$. Subtracting them gives $2\beta\sinh qa=e^{-qa}\sinh(qz')/q$. So

$$H=\frac{e^{-qa}}{2q}\left[\frac{\cosh qz\cosh qz'}{\cosh qa}+\frac{\sinh qz\sinh qz'}{\sinh qa}\right].$$

Now use $e^{qa}=\cosh qa+\sinh qa$:

$$\frac{e^{-qa}}{\cosh qa}=\frac1{\cosh^2qa\,(1+\tanh qa)},\qquad\frac{e^{-qa}}{\sinh qa}=\frac1{\sinh^2qa\,(1+\coth qa)}.$$

Inserting these turns $H$ into the last two terms of the claim, and part (c) supplies the first. This completes the proof.

The limits show what each term does. On a plane, $z=z'=a$, every sine vanishes. Since $t_A=1/t_S$, the other two terms are $1/[2q(1+t_S)]$ and $t_S/[2q(1+t_S)]$, whose sum is the required $1/(2q)$. At the centre of a thick slab, $qa\gg1$, the antisymmetric term is zero and the symmetric one is about $e^{-2qa}/q$. The sines then carry nearly everything. In a thin slab, $qa\ll1$, the symmetric term tends to $1/(2q)$ and dominates.

For numbers, take $L=10$ nm and $q=0.2516\ \mathrm{nm^{-1}}$, a value that part (j) will explain. At $z=1$ nm and $z'=3$ nm the kernel is $e^{-0.5032}/0.5032=1.2014$ nm. The three parts, with the sines summed explicitly, are

$$0.7298+0.3980+0.0736=1.2014\ \mathrm{nm}.$$

The sine series converges slowly when $z=z'$. There each term contains $s_n^2$, whose mean is $\tfrac12$, so away from the planes the remainder is about half the bound, $L/(\pi^2N)$. Much closer to a plane than $L/N$ it is smaller. At $z=z'=1$ nm the omitted part is 0.10 nm after 10 sines and 0.010 nm after 100, against a kernel of $1/(2q)=1.99$ nm.

**(e) Let $z'$ stay in the slab while $z$ moves out through the plane $z=a$. Which parts then make up the kernel? What happens if the formula of (d) is simply continued to $z>a$?**

*Solution.* For $z>a$ the kernel factorizes:

$$G(z,z')=\frac{e^{-q(z-z')}}{2q}=e^{-q(z-a)}\,G(a,z').$$

On the plane the sine sum is zero, so $G(a,z')$ consists of the $S$ and $A$ terms alone. The same holds on the other side. The kernel is therefore reproduced outside if the sine modes are set to zero there and the other two shapes are extended as

$$\varphi_P(z)=\varphi_P(\pm a)\,e^{-q(|z|-a)},\qquad P=S,A,$$

with the sign that of $z$.

Continuing the sines and hyperbolic functions analytically is a different operation. The sine sum is odd about the plane $z=a$. Because it vanishes there, its odd continuation has a continuous slope and brings no source on the plane. It does bring an image of the source, $-\delta(z-L+z')$, at the mirror point $z=2a-z'=L-z'$. Let $d(z)$ be the continued formula minus the true kernel. It is zero in the slab, and for $z>a$, up to the next source at $z'+2L$, it obeys

$$d''-q^2d=\delta(z-L+z').$$

So $d$ stays zero up to the image point. There its slope jumps by $+1$, and beyond it

$$d(z)=\frac{\sinh q(z+z'-L)}{q}.$$

With the mirror image of this argument at the other plane, the continued formula is correct for $|z+z'|\le L$, a range that reaches beyond the slab.

With $z'=3$ nm the image lies at 7 nm. At $z=6.5$ nm the kernel and the continued formula both give 0.8237 nm. At $z=9$ nm the kernel is 0.439 nm but the continued formula gives 2.525 nm. The excess, 2.085 nm, is $\sinh(2\times0.2516)/0.2516$ nm.

**(f) Define the product $\langle\varphi,\chi\rangle=\int_{-\infty}^{\infty}(\varphi'\chi'+q^2\varphi\chi)\,dz$, with the shapes extended outside as in the first half of (e). Show that the sines, $\varphi_S$ and $\varphi_A$ are mutually orthogonal, and find their norms. What do the weights in (d) mean?**

*Solution.* For a potential $\varphi(z)e^{i\mathbf q\cdot\mathbf r}$ the squared electric field is $|\varphi'|^2+q^2|\varphi|^2$. The product thus measures field energy. A sine mode is zero outside, so its product with $\varphi_P$ comes from the slab alone:

$$\langle\varphi_P,s_n\rangle=\big[\varphi_P's_n\big]_{-a}^{a}-\int_{-a}^{a}(\varphi_P''-q^2\varphi_P)s_n\,dz=0 .$$

The first term vanishes because $s_n(\pm a)=0$, the second because $\varphi_P''=q^2\varphi_P$. The shapes $\varphi_S$ and $\varphi_A$ are orthogonal by parity. Different sines are orthogonal because their derivatives are orthogonal cosines.

The norm of a sine is $\langle s_n,s_n\rangle=(L/2)(k_n^2+q^2)$. For $\varphi_P$ the slab contributes $[\varphi_P\varphi_P']_{-a}^{a}$. The symmetric shape has the value 1 at both planes and slopes $\pm q\tanh qa$. The antisymmetric shape has values $\pm1$ and slope $q\coth qa$ at both. Either way the bracket is $2qt_P$. Each outer side contributes

$$\int_0^\infty(q^2+q^2)e^{-2qx}dx=q,$$

so that

$$\langle\varphi_P,\varphi_P\rangle=2q(1+t_P).$$

Every term in (d) is therefore a mode shape at $z$ times the same shape at $z'$, divided by its norm. In a uniform medium without dispersion all LO phonons have one frequency, so orthogonal combinations of them are again modes. The identity regroups them into modes confined between the planes and modes that extend through the planes. Further modes that live wholly outside vanish in the slab and do not contribute. The planes themselves have no physical effect so far.

## Second half: interface modes of a real well and scattering rates

From the first half we take the following. The slab is $|z|\le a$, $L=2a$, and $q$ is the in-plane wave vector. Inside, the kernel $G=e^{-q|z-z'|}/(2q)$ equals $G_D+\sum_P\varphi_P(z)\varphi_P(z')/[2q(1+t_P)]$. Here $G_D$ vanishes on the planes and is the sum over sines $s_n$ with $k_n=n\pi/L$. The shapes are $\varphi_S=\cosh qz/\cosh qa$ with $t_S=\tanh qa$, and $\varphi_A=\sinh qz/\sinh qa$ with $t_A=\coth qa$. Outside they decay as $e^{-q(|z|-a)}$.

**(g) The slab is now a well with dielectric function $\varepsilon_w$ between barriers with $\varepsilon_b$. Find the kernel $W$ that obeys $-(\varepsilon W')'+\varepsilon q^2W=\delta(z-z')$ for both points in the well.**

*Solution.* The dielectric functions are taken as local and retardation is neglected. In the well, $G_D/\varepsilon_w$ accounts for the source, and a source-free solution can be added:

$$W=\frac{G_D}{\varepsilon_w}+c_S\varphi_S(z)+c_A\varphi_A(z).$$

Outside, $W$ decays as $e^{-q(|z|-a)}$. Continuity of $\varepsilon W'$ then requires $\varepsilon_wW'=\mp q\varepsilon_bW$ at $z=\pm a$. From the closed form of $G_D$, with $\sinh2qa=2\sinh qa\cosh qa$,

$$G_D'(a)=-\frac{\sinh q(z'+a)}{\sinh2qa}=-\tfrac12[\varphi_S(z')+\varphi_A(z')],$$

$$G_D'(-a)=\frac{\sinh q(a-z')}{\sinh2qa}=\tfrac12[\varphi_S(z')-\varphi_A(z')].$$

With the end values and slopes of $\varphi_P$ the two conditions are

$$-\tfrac12[\varphi_S(z')+\varphi_A(z')]+q\varepsilon_w(t_Sc_S+t_Ac_A)=-q\varepsilon_b(c_S+c_A),$$

$$\tfrac12[\varphi_S(z')-\varphi_A(z')]+q\varepsilon_w(-t_Sc_S+t_Ac_A)=q\varepsilon_b(c_S-c_A).$$

Their difference contains $c_S$ alone and their sum $c_A$ alone. Both give $c_P=\varphi_P(z')/[2q(\varepsilon_wt_P+\varepsilon_b)]$, so

$$W=\frac{G_D}{\varepsilon_w}+\sum_{P=S,A}\frac{\varphi_P(z)\varphi_P(z')}{2q\,D_P},\qquad D_P=\varepsilon_wt_P+\varepsilon_b .$$

For $\varepsilon_w=\varepsilon_b=\varepsilon$ this is $G/\varepsilon$, as it must be.

**(h) Let $x=(\hbar\omega)^2$ and $\varepsilon_j=\varepsilon_{\infty j}(x-\Lambda_j)/(x-\Theta_j)$, where $\Lambda_j$ and $\Theta_j$ are the squared LO and TO (transverse optical) energies of medium $j$. Find the modes and their coupling to an electron. When do the interface modes keep the weights of part (d)?**

*Solution.* A mode is a pole of $W$. Setting $x=0$ gives the static constant $\varepsilon_{sj}=\varepsilon_{\infty j}\Lambda_j/\Theta_j$. For the confined modes we need

$$\frac1{\varepsilon_w}=\frac1{\varepsilon_{\infty w}}+\frac{R_c}{x-\Lambda_w},\qquad R_c=\frac{\Lambda_w-\Theta_w}{\varepsilon_{\infty w}}=\Lambda_w\kappa,\qquad\kappa=\frac1{\varepsilon_{\infty w}}-\frac1{\varepsilon_{sw}}.$$

They all have the LO energy of the well. The interface modes satisfy $D_P(x)=0$. Since

$$\frac{dD_P}{dx}=\varepsilon_{\infty w}t_P\frac{\Lambda_w-\Theta_w}{(x-\Theta_w)^2}+\varepsilon_{\infty b}\frac{\Lambda_b-\Theta_b}{(x-\Theta_b)^2}>0,$$

$D_P$ rises from $-\infty$ to $+\infty$ between the two TO poles, and from $-\infty$ to a positive limit above the upper one. It therefore has one zero in each range. Below the lower pole it starts positive and has none. With the two zeros $x_\nu$,

$$\frac1{D_P(x)}=\frac1{D_P(\infty)}+\sum_\nu\frac{R_\nu}{x-x_\nu},\qquad R_\nu=\frac1{dD_P/dx}\bigg|_{x_\nu}.$$

To turn residues into couplings, let a mode of energy $E_\nu$ contribute $A^{-1/2}\sum_{\mathbf q}M_\nu(z)e^{i\mathbf q\cdot\mathbf r}(b_{\mathbf q}+b^\dagger_{-\mathbf q})$ to the electron's energy, where $A$ is the area. A second electron drives it with a force of amplitude $f$ at energy $\hbar\omega$. The equations of motion give

$$\hbar\omega\,b_{\mathbf q}=E_\nu b_{\mathbf q}+M_\nu f,\qquad-\hbar\omega\,b^\dagger_{-\mathbf q}=E_\nu b^\dagger_{-\mathbf q}+M_\nu f,$$

$$b_{\mathbf q}+b^\dagger_{-\mathbf q}=M_\nu f\left[\frac1{\hbar\omega-E_\nu}-\frac1{\hbar\omega+E_\nu}\right]=\frac{2E_\nu M_\nu f}{x-E_\nu^2}.$$

The interaction carried by the mode is thus $2E_\nu M_\nu(z)M_\nu(z')/(x-x_\nu)$. In SI units the interaction of two electrons is $(e^2/\varepsilon_0)W$ for each $\mathbf q$. Comparing the poles,

$$M_\nu(z)M_\nu(z')=\frac{e^2}{\varepsilon_0}\,\frac{R_\nu}{2E_\nu}\,\frac{\varphi_P(z)\varphi_P(z')}{2q}.$$

For the confined modes, $R_c$ replaces $R_\nu$ and $G_D$ replaces the last fraction.

If both media are identical, $D_P=\varepsilon(1+t_P)$. One zero lies at $x=\Lambda$ with $R=\Lambda\kappa/(1+t_P)$, and the other has merged with the TO pole and dropped out. All modes then have the energy $E_{LO}$, and by part (d) their summed couplings are

$$\sum M(z)M(z')=C\,G(z,z'),\qquad C=\frac{e^2E_{LO}}{2\varepsilon_0}\,\kappa .$$

This supplies the prefactor left open at the start: by part (a), each bulk phonon has the squared coupling $C/(q^2+q_z^2)$, divided by the volume.

For different media, setting $x=0$ in the pole expansion gives a sum rule for the static strengths:

$$\sum_\nu\frac{R_\nu}{x_\nu}=\frac1{D_P(\infty)}-\frac1{D_P(0)}.$$

If the media share $\varepsilon_\infty$ and $\varepsilon_s$, the right side is $\kappa/(1+t_P)$, the weight in (d), even when their phonon energies differ. A scattering rate, however, contains $R_\nu/E_\nu$, the phonon occupation and energy conservation. Equal static strength does not imply equal rates.

**(i) Use the states of an infinitely deep well, $\psi_1=\sqrt{2/L}\cos(\pi z/L)$ and $\psi_2=\sqrt{2/L}\sin(2\pi z/L)$. Split the form factor $F$ of part (a) for the transitions $1\to1$ and $2\to1$.**

*Solution.* The density $\rho_{11}=(1/L)[1+\cos(pz)]$, with $p=2\pi/L$, is even and couples to $S$ only. The density $\rho_{21}=(1/L)[\sin(p_1z)+\sin(3p_1z)]$, with $p_1=\pi/L$, is odd and couples to $A$ only. Put $u_P=\int\rho\,\varphi_P\,dz$. We need two integrals from $-a$ to $a$:

$$\int\cos pz\cosh qz\,dz=\left[\frac{q\sinh qz\cos pz+p\cosh qz\sin pz}{q^2+p^2}\right]_{-a}^{a}=-\frac{2q\sinh qa}{q^2+p^2},$$

$$\int\sin kz\sinh qz\,dz=\left[\frac{q\cosh qz\sin kz-k\sinh qz\cos kz}{q^2+k^2}\right]_{-a}^{a}=\pm\frac{2q\cosh qa}{q^2+k^2}.$$

The first uses $pa=\pi$. In the second, the upper sign holds for $k=p_1$ and the lower for $k=3p_1$. With $\int\cosh qz\,dz=2\sinh(qa)/q$,

$$u_S=\frac{2\tanh qa}{L}\left[\frac1q-\frac q{q^2+p^2}\right]=\frac{\tanh qa}{qa}\,\frac{p^2}{p^2+q^2},$$

$$u_A=\frac{2q\coth qa}{L}\,\frac{8p_1^2}{(q^2+p_1^2)(q^2+9p_1^2)}.$$

The interface part of $F$ is $u_P^2/[2q(1+t_P)]$, and the confined part is $(2/L)\sum_n(\int\rho s_ndz)^2/(q^2+k_n^2)$. Numerical quadrature with $L=10$ nm gives

$$F_{11}=0.8956+0.3645=1.2601\ \mathrm{nm}\quad(q=0.2516\ \mathrm{nm^{-1}}),$$

$$F_{21}=0.1512+0.0223=0.1735\ \mathrm{nm}\quad(q=0.4825\ \mathrm{nm^{-1}}),$$

with the confined part first. One sine carries most of it: $n=1$ gives 99% for $1\to1$, and $n=2$ gives 97% for $2\to1$. Going from 60 to 120 sines changes the confined parts by less than $10^{-11}$ of their value.

With $q$ held at $0.2516\ \mathrm{nm^{-1}}$, the symmetric share of $F_{11}$ is 84% for a 2 nm well, 59% for 5 nm, 29% for 10 nm and 6% for 20 nm.

**(j) Treat the phonons as those of bulk GaAs. Find the rate of $1\to1$ absorption and of $2\to1$ emission for an electron at the bottom of its subband, in a 10 nm well at 300 K.**

*Solution.* Rough typical values for GaAs are a mass $m=0.067\,m_0$, $\varepsilon_\infty=10.9$, and LO and TO energies of 36 and 33 meV. They give $\varepsilon_s=10.9\,(36/33)^2=12.97$. The subband energies are $E_1=\hbar^2\pi^2/(2mL^2)=56.1$ meV and $E_2=4E_1$, so $E_2-E_1=168.4$ meV.

The final kinetic energy $K=\hbar^2q^2/2m$ is 36 meV for absorption and $168.4-36=132.4$ meV for emission. This fixes the two values of $q$ used above. With $n_\pm=N$ for absorption and $N+1$ for emission, the golden rule reads

$$\Gamma=\frac{2\pi}\hbar\,n_\pm\int\frac{d^2q}{(2\pi)^2}\,CF\,\delta\!\left(\frac{\hbar^2q^2}{2m}-K\right)=\frac{2\pi}\hbar\,n_\pm CF\,\frac m{2\pi\hbar^2}=\frac{mCF}{\hbar^3}\,n_\pm .$$

Here $e^2/\varepsilon_0=18.10$ eV nm, $\kappa=0.01465$ and $C=18.10\times0.018\times0.01465=4.77\times10^{-3}\ \mathrm{eV^2\,nm}$. Further, $\hbar^2/m=1.137\ \mathrm{eV\,nm^2}$ and $N=0.331$. Thus

$$\Gamma_{11}=\frac{4.77\times10^{-3}\times1.260\times0.331}{6.582\times10^{-16}\times1.137}\ \mathrm{s^{-1}}=2.66\times10^{12}\ \mathrm{s^{-1}},$$

and, with $F_{21}$ and $N+1=1.331$, $\Gamma_{21}=1.47\times10^{12}\ \mathrm{s^{-1}}$, an emission time of 0.68 ps. The interface terms supply $0.77\times10^{12}$ and $0.19\times10^{12}\ \mathrm{s^{-1}}$ of these rates.

**(k) Replace those interface terms by the true modes of a GaAs well in AlAs, with rough values $\varepsilon_\infty=8.2$, LO 50 meV and TO 45 meV for AlAs. How far do the rates move?**

*Solution.* The mode energy now depends on $q$. Energy conservation reads $g(q)=0$, with $g=\hbar^2q^2/2m-E_\nu(q)$ for absorption and $g=\hbar^2q^2/2m+E_\nu(q)-(E_2-E_1)$ for emission. The delta function contributes $1/|dg/dq|$, so

$$\Gamma_\nu=\frac{q}{\hbar\,|dg/dq|}\,\frac{e^2}{\varepsilon_0}\,\frac{R_\nu}{2E_\nu}\,\frac{u_P^2}{2q}\,n_\pm(E_\nu).$$

Solving $g=0$ numerically gives:

| Transition | Mode energy (meV) | Rate ($10^{12}\ \mathrm{s^{-1}}$) |
|---|---|---|
| $1\to1$, $S$ | 34.3 | 0.356 |
| $1\to1$, $S$ | 47.6 | 0.311 |
| $2\to1$, $A$ | 34.4 | 0.083 |
| $2\to1$, $A$ | 47.4 | 0.196 |

With the unchanged confined parts, the totals are $2.55\times10^{12}\ \mathrm{s^{-1}}$ for $1\to1$ and $1.56\times10^{12}\ \mathrm{s^{-1}}$ for $2\to1$. These lie 4% below and 6% above the bulk-phonon rates.

The static interface strengths at the two $q$ of part (j) are 26% and 23% larger than in uniform GaAs, so strength alone does not explain the fall for absorption. The upper mode costs more energy. Absorbing it leads to a larger $q$, which lowers $u_S^2/(2q)$ from 0.675 to 0.450 nm, and its occupation is smaller. Emitting it leaves a smaller $q$, which raises $u_A^2/(2q)$ from 0.045 to 0.051 nm. In addition, at a given static strength $R_\nu/E_\nu^2$ the coupling factor $R_\nu/(2E_\nu)$ grows in proportion to $E_\nu$. For the upper mode this more than offsets the smaller $N+1$ in emission, but not the smaller $N$ in absorption.

**(l) How do these numbers stand beside a real GaAs/AlAs well?**

*Solution.* The parameters are typical, so the rates are estimates for the model and not predictions for a given sample. Of the effects on $\Gamma_{21}$ sized here, the infinite barrier matters most. With a rough barrier of 1.0 eV and a barrier mass of $0.15\,m_0$, the levels fall to 37 and 151 meV. Using the new spacing, but keeping the old wave functions and bulk phonons, raises $\Gamma_{21}$ by 27% to $1.87\times10^{12}\ \mathrm{s^{-1}}$. The electron is then in the barriers with a probability of 0.7% in state 1 and 2.6% in state 2. With the finite-barrier wave functions as well, the rise is about 31%. The comparison in (k) also depends on the barrier. For these finite-barrier states the GaAs/AlAs modes give $\Gamma_{21}\approx2.2\times10^{12}\ \mathrm{s^{-1}}$, about 15% above the bulk-phonon rate of the same well rather than 6%, while the $1\to1$ rate stays about 4% below. In a uniform medium, the split of (e) covers every pair of points with one in the well and one in a barrier. If both points lie in the same barrier, the modes that live wholly outside the slab contribute as well.

Nonparabolicity, $E(1+\alpha E)=\hbar^2k^2/2m$ with $\alpha=0.61\ \mathrm{eV^{-1}}$, reduces the infinite-well spacing to 146 meV. Taken alone, and only through the spacing, it raises $\Gamma_{21}$ by 9%. The same dispersion also changes the final $q$ and raises the final density of states. With these included, the rise is about 24%. This leaves out the reduced overlap of the Bloch functions that comes with the same band mixing and works the other way. A rough two-band estimate that includes it gives a rise of only about 7%. Electrons at $10^{11}\ \mathrm{cm^{-2}}$ have, at 300 K and with $\varepsilon_s$ as background, a static screening wave vector of $0.025\ \mathrm{nm^{-1}}$ ($0.030\ \mathrm{nm^{-1}}$ with $\varepsilon_\infty$). The first value is 10% of $q$ for $1\to1$. For an electron sheet of zero thickness, a static reduction of the squared coupling by $(1+0.10)^{-2}$ would lower that rate by about 17%. This is an overestimate, because the width of the well and the finite $q$ both weaken the screening; with both included the static reduction is about 10%. The estimate does not carry over to $2\to1$: charge rearranged within subband 1 is even in $z$ and cannot screen a coupling that is odd. Dynamic screening is not treated here.

Two effects are small. For a rough LO bandwidth of 5 meV, the wave vector across the well shifts the leading confined modes by at most 0.04 meV, and including the in-plane wave vector raises this to about 0.06 meV. Dispersion can also mix confined and interface modes, which is left out here. The broadening from $2\to1$ emission alone, $\hbar\Gamma_{21}$, is 1 meV. Other phonon processes, including those that empty the final state, raise the broadening to several meV, which is still small against the final kinetic energy of 132 meV. A last limit concerns the barrier material: the X valley of AlAs lies roughly 200 meV above the GaAs band edge, only about 50 meV above the finite-barrier level 2. Hot electrons may leave the well by that path, which the model omits.

Numbers in the example were calculated in double precision.
